\section*{Null-point scanning thermal microscopy: comments in the margin}

A heated probe carries a thermometer at its apex. At each of two heater levels, $i=1,2$, it is read in contact with a surface spot ($T_{ci}$) and just off the surface ($T_{nci}$). With $d_i=T_{ci}-T_{nci}$, the temperature $T_s$ that the spot has when the probe is absent is
\begin{equation}
T_s=T_{c1}+(T_{c2}-T_{c1})\,\frac{d_1}{d_1-d_2}.
\label{eq:result}
\end{equation}

\paragraph{1. ``The probe equation is linear.''}
Divide probe, air and sample into nodes in steady state. Let $g_{kj}=g_{jk}$ be the conductance between nodes $k$ and $j$, $g_{k0}$ the conductance from node $k$ to a bath held at $T_k^0$, and $p_k$ the power released in node $k$. The premise is that conductances and powers do not depend on temperature. The heat balance is
\begin{equation}
\sum_j g_{kj}(T_k-T_j)+g_{k0}(T_k-T_k^0)=p_k .
\end{equation}
In matrix form this is $G\mathbf T=\mathbf P$, with $P_k=p_k+g_{k0}T_k^0$. For any vector $\mathbf x$,
\begin{equation}
\mathbf x^{T}G\mathbf x=\sum_{k<j}g_{kj}(x_k-x_j)^2+\sum_k g_{k0}x_k^2 .
\end{equation}
If every node has some path to a bath, this sum vanishes only for $\mathbf x=0$. Hence $G$ has an inverse $Z$, which is symmetric because $G$ is.

\paragraph{2. ``Contact shifts the reading in proportion to the heat flow.''}
Let $a$ be the apex node, where the thermometer sits, and $s$ the surface spot. Touching is assumed to add one path of resistance $R_c$ between $a$ and $s$, and to leave all other conductances and all powers as they were. Tip material between thermometer and surface may be counted in $R_c$ if no heat enters or leaves it sideways.

Let $Q$ be the heat flow through the contact, positive from probe to sample, and let $\mathbf u$ have the entries $u_a=1$, $u_s=-1$ and zero elsewhere. With $G$ the matrix without contact, the two states obey
\begin{equation}
G\mathbf T^{nc}=\mathbf P,\qquad G\mathbf T^{c}+\mathbf uQ=\mathbf P .
\end{equation}
Subtraction removes every source and every bath temperature:
\begin{equation}
\mathbf T^{c}-\mathbf T^{nc}=-Z\mathbf u\,Q .
\label{eq:diff}
\end{equation}
The entry for node $a$ is
\begin{equation}
d=-rQ,\qquad r=Z_{aa}-Z_{as}.
\label{eq:d}
\end{equation}

\paragraph{3. ``No shift means no heat flow.''}
This needs $r\neq0$. Release unit power in node $a$ alone, with all baths at zero; the node temperatures are then $Z_{ka}$. All the heat leaves to baths, so the highest node temperature $M$ is positive. A node other than $a$ has no source, so its temperature is a weighted mean over its neighbours and baths. If such a node is at $M$, all its neighbours are at $M$ too.

Follow a path from a node at $M$ to a bath. Unless the path meets $a$, the bath would have to be at $M$, which contradicts its being at zero. So $a$ itself is at $M$. The spot $s$ has a path to a bath through the sample, which avoids $a$, so $s$ is below $M$. Therefore $Z_{aa}>Z_{sa}=Z_{as}$ and $r>0$. It follows that $d=0$ if and only if $Q=0$.

\paragraph{4. ``At the null the probe reads the unperturbed surface.''}
Zero contact flow gives equality with the spot as it is at that moment. Let $\sigma$ be the spot temperature in contact. From $Q=(T_c-\sigma)/R_c$, the null has $T_c=\sigma$. What remains is to compare $\sigma$ with $T_s$.

Treat the sample as a linear system that receives heat from the probe. Let $R_s$ be the temperature rise of the spot per unit power fed into it, and $g_a$ the air conductance between apex and spot. Then
\begin{equation}
\sigma=T_s+R_s\left[Q+g_a(T_c-\sigma)\right]+\delta ,
\label{eq:sigma}
\end{equation}
where $\delta$ is the rise of the spot caused by all other heat that passes through air from probe to sample. At the null $Q=0$ and $T_c=\sigma$, so the whole bracket vanishes, and
\begin{equation}
T_c=\sigma=T_s+\delta^{*},
\label{eq:null}
\end{equation}
with $\delta^*$ the value of $\delta$ at the null. Air between apex and spot thus drops out whatever its conductance. Air beside it drops out under the further premise $\delta^*=0$.

\paragraph{5. ``Two heater levels suffice.''}
Let the heater powers be $h$ times a fixed pattern, with the same $h$ in and out of contact. Then $\mathbf P$ is a constant vector plus $h$ times another. Both linear systems make their temperatures affine functions of $h$, so $T_c$ and $d$ are affine in $h$. Put
\begin{equation}
w=\frac{d_1}{d_1-d_2},\qquad h^*=h_1+w(h_2-h_1).
\end{equation}
Then $d(h^*)=d_1+w(d_2-d_1)=0$, so $h^*$ is the null, and
\begin{equation}
T_c(h^*)=T_{c1}+w(T_{c2}-T_{c1})=T_s+\delta^* .
\label{eq:star}
\end{equation}
With $\delta^*=0$ this is \eqref{eq:result}. The null need not be visited. Even a negative $h^*$ is allowed, since the linear equations have a solution there.

The division requires $d_1\ne d_2$. Multiplying \eqref{eq:diff} by $\mathbf u^T$ and using $\mathbf u^T\mathbf T^c=R_cQ$ gives
\begin{equation}
Q=\frac{T_{nc}-\sigma_{nc}}{R_c+\mathbf u^{T}Z\mathbf u},
\label{eq:Q}
\end{equation}
where $\sigma_{nc}$ is the spot temperature out of contact. The condition is met when the heater changes the difference between apex and spot out of contact.

\paragraph{6. ``Air conduction and contact resistance cancel.''}
They cancel in $T_s$, but both enter the slope $\varphi$ that relates $T_c$ to $d$. Take $\delta=0$ at both levels. Inserting $T_c-\sigma=R_cQ$ in \eqref{eq:sigma} gives
\begin{equation}
T_c-T_s=R_{ts}Q,\qquad R_{ts}=R_c+R_s(1+g_aR_c).
\end{equation}
With \eqref{eq:d} this becomes a straight line,
\begin{equation}
T_c=T_s-\varphi d,\qquad \varphi=\frac{R_{ts}}{r}=\frac{T_{c2}-T_{c1}}{d_1-d_2}.
\label{eq:line}
\end{equation}
A two-node model shows the contents of $\varphi$. Join the apex to its surroundings by a total conductance $G_p$, to the spot by $g_a$, and the spot to a bath at $T_s$ by $1/R_s$. Inverting the matrix gives
\begin{equation}
G=\begin{pmatrix}G_p+g_a&-g_a\\-g_a&g_a+1/R_s\end{pmatrix},\qquad
r=\frac{1}{G_p+g_a+G_pg_aR_s}.
\end{equation}
Air enters through $G_p$ and $g_a$, the contact through $R_c$, and the sample through $R_s$. A value of $\varphi$ found at one spot may therefore be carried to another if these quantities agree there. Taking two levels at each spot removes that condition.

\paragraph{7. ``The contact need not be known.''}
It must, however, be the same at both levels. Suppose the slopes are $\varphi_1$ and $\varphi_2$, so that $T_{ci}=T_s-\varphi_id_i$. The right-hand side of \eqref{eq:result} then equals
\begin{equation}
\frac{d_1T_{c2}-d_2T_{c1}}{d_1-d_2}=T_s+(\varphi_1-\varphi_2)\frac{d_1d_2}{d_1-d_2}.
\label{eq:drift}
\end{equation}
The error vanishes if one of the two levels is itself a null.

\paragraph{8. ``The levels may be chosen freely.''}
The choice governs how reading errors pass into $T_s$. To first order, differentiating \eqref{eq:result} with respect to the four readings gives
\begin{equation}
\begin{aligned}
\Delta T_s={}&(1-w)\left[(1+\varphi)\Delta T_{c1}-\varphi\,\Delta T_{nc1}\right]\\
&+w\left[(1+\varphi)\Delta T_{c2}-\varphi\,\Delta T_{nc2}\right].
\end{aligned}
\end{equation}
The four coefficients add up to 1, so an offset common to all readings passes unchanged into $T_s$. For independent errors of equal standard deviation $\epsilon$, that of $T_s$ is
\begin{equation}
\epsilon_s=\epsilon\sqrt{\left[(1+\varphi)^2+\varphi^2\right]\left[(1-w)^2+w^2\right]} .
\label{eq:noise}
\end{equation}
If $d_1$ and $d_2$ have opposite signs, $w$ lies between 0 and 1 and the second bracket is below 1.

\paragraph{9. ``The rest of the probe does not warm the spot.''}
This is the premise $\delta^*=0$, and a half-space model gives the size of $\delta^*$. Let the sample have uniform, isotropic conductivity $k$ and a surface insulated except where it receives heat. Power $p$ entering at a surface point crosses each hemisphere of radius $\rho$, so $p=-2\pi k\rho^2\,dT/d\rho$. With no rise at infinity, the rise is $p/(2\pi k\rho)$.

Now let power $W$ from the probe arrive through air uniformly over a disc of radius $b$ centred on the spot. Summing over rings,
\begin{equation}
\delta^*=\int_0^b\frac{W}{\pi b^2}\,\frac{2\pi\rho\,d\rho}{2\pi k\rho}=\frac{W}{\pi bk}.
\label{eq:disc}
\end{equation}

\paragraph{10. The numbers at a gate edge.}
The probe stands beside the gate of a model AlGaN/GaN transistor run at constant power. The readings are
\begin{center}
\begin{tabular}{lccc}
level & $T_{nc}$ (K) & $T_c$ (K) & $d$ (K)\\
1 & 352.0 & 366.0 & 14.0\\
2 & 392.0 & 388.0 & -4.0
\end{tabular}
\end{center}
Contact warms the probe at level 1 and cools it at level 2, so the null lies between the levels. The weight is $w=0.778$ and the slope is $\varphi=1.22$. Equation \eqref{eq:result} gives
\begin{equation}
T_s=383.1\ \mathrm{K}.
\end{equation}
The contact reading at level 1 lies 17.1 K below this value, and that at level 2 lies 4.9 K above it.

For an assumed reading error $\epsilon=0.1$ K, \eqref{eq:noise} gives $\epsilon_s=0.21$ K. If the slopes at the two levels differed by an assumed 0.05, \eqref{eq:drift} would shift the result by 0.16 K in magnitude.

For the warming through air, model the sample as a half-space of GaN with $k=210$ W/(m\,K), the compiled value at 300 K (Toher 2017), kept constant. Let an assumed $W=20$ $\mu$W arrive at the null over a disc of assumed radius $b=10$ $\mu$m. Equation \eqref{eq:disc} then gives $\delta^*=3.0$ mK, which is less than a tenth of $\epsilon_s$. In this model, the null-point temperature and the unperturbed temperature of the gate edge therefore agree within the reading error.